# Energy-conserving electron-lattice exchange at long time steps: a program that tests the result

```python
"""Energy-conserving split-step solver for the two-temperature model.

Result under test: electron-lattice exchange by the exact exponential for
frozen capacities conserves the true energy, and cannot overshoot at any
step, if the frozen electron capacity is the secant gamma*(Te+Te_new)/2.
Symmetric splitting with exact linear conduction of electron energy is then
second order, conservative and positive.

Te, Tl: electron and lattice temperature (K); GAMMA*Te: electron capacity;
CL: lattice capacity; G: exchange constant; K0*Te/Tl: electron conductivity.
Working units: eV, nm, ps, K. Material inputs are rough values for gold.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import erf

GAMMA = 4.4e-7      # eV/(nm^3 K^2)
CL = 0.0155         # eV/(nm^3 K)
G = 1.6e-4          # eV/(nm^3 K ps)
K0 = 2.0            # eV/(ps nm K)
LENGTH = 100.0      # film thickness, nm
DEPTH = 50.0        # effective deposition depth, nm
FLUENCE = 150.0     # absorbed energy, eV/nm^2
T0 = 300.0          # initial temperature, K
FWHM = 0.2          # pulse duration, ps
CENTRE = 0.5        # pulse centre, ps
SIGMA = FWHM / np.sqrt(8 * np.log(2))


def relaxation_time(Te):
    return 1 / (G * (1 / (GAMMA * Te) + 1 / CL))


def energy(Te, Tl):
    return GAMMA * Te**2 / 2 + CL * Tl


def equilibrium(Te, Tl):
    E = energy(Te, Tl)
    return 2 * E / (CL + np.sqrt(CL**2 + 2 * GAMMA * E))


def electron_drop(Te, Tl, C, tau):
    """Fall of Te in the exact exchange with fixed electron capacity C."""
    decay = -np.expm1(-G * tau * (1 / C + 1 / CL))
    return CL * (Te - Tl) / (C + CL) * decay


def start_frozen(Te, Tl, tau):
    C = GAMMA * Te
    drop = electron_drop(Te, Tl, C, tau)
    return Te - drop, Tl + C * drop / CL


def exchange(Te, Tl, tau):
    """Secant-capacity exchange; the root is bracketed by Te and equilibrium."""
    Tq = equilibrium(Te, Tl)
    low, high = np.minimum(Te, Tq), np.maximum(Te, Tq)
    for _ in range(50):
        mid = (low + high) / 2
        C = GAMMA * (Te + mid) / 2
        above = mid - Te + electron_drop(Te, Tl, C, tau) > 0
        high = np.where(above, mid, high)
        low = np.where(above, low, mid)
    C = GAMMA * (Te + (low + high) / 2) / 2
    heat = C * electron_drop(Te, Tl, C, tau)
    return np.sqrt(Te**2 - 2 * heat / GAMMA), Tl + heat / CL


def conduction_bands(resistance, dz):
    """Diagonal and off-diagonal of the conservative diffusion matrix."""
    face = (resistance[1:] + resistance[:-1]) / 2
    off = K0 / (GAMMA * face * dz**2)
    diagonal = np.zeros(len(resistance))
    diagonal[:-1] -= off
    diagonal[1:] -= off
    return diagonal, off


def conduct(u, Tl, source, tau, dz, ee=0.0):
    """Exact step of linear electron-energy diffusion with constant source.
    A nonzero ee adds electron-electron scattering, frozen for the step."""
    resistance = Tl + ee * 2 * u / GAMMA
    rates, modes = eigh_tridiagonal(*conduction_bands(resistance, dz))
    x = rates * tau
    small = np.abs(x) < 1e-8
    safe = np.where(small, 1.0, x)
    phi = np.where(small, 1 + x / 2, np.expm1(safe) / safe)
    return modes @ (np.exp(x) * (modes.T @ u) + tau * phi * (modes.T @ source))


def pulse_fraction(t):
    return (1 + erf((t - CENTRE) / (np.sqrt(2) * SIGMA))) / 2


def deposition(cells):
    edges = np.linspace(0, LENGTH, cells + 1)
    tail = np.exp(-edges / DEPTH)
    return FLUENCE * (tail[:-1] - tail[1:]) / (1 - tail[-1]) * cells / LENGTH


def march(cells, dt, t_end, ee=0.0):
    dz = LENGTH / cells
    Te, Tl = np.full(cells, T0), np.full(cells, T0)
    profile = deposition(cells)
    history, coldest = [], T0
    for n in range(round(t_end / dt)):
        Te, Tl = exchange(Te, Tl, dt / 2)
        share = pulse_fraction((n + 1) * dt) - pulse_fraction(n * dt)
        u = conduct(GAMMA * Te**2 / 2, Tl, profile * share / dt, dt, dz, ee)
        assert u.min() > 0
        Te, Tl = exchange(np.sqrt(2 * u / GAMMA), Tl, dt / 2)
        coldest = min(coldest, Te.min(), Tl.min())
        history.append(((n + 1) * dt, Te[0], Te[-1], Tl[0], Tl[-1]))
    gain = dz * np.sum(energy(Te, Tl) - energy(T0, T0))
    supplied = FLUENCE * (pulse_fraction(t_end) - pulse_fraction(0.0))
    return Te, Tl, np.array(history), coldest, gain / supplied - 1


# Frozen-capacity exponential against the matrix exponential.
Te0, Tl0 = 2500.0, 300.0
C0 = GAMMA * Te0
rate_matrix = np.array([[-G / C0, G / C0], [G / CL, -G / CL]])
for tau in (0.3, 7.0, 60.0):
    direct = expm(rate_matrix * tau) @ np.array([Te0, Tl0])
    assert np.allclose(direct, start_frozen(Te0, Tl0, tau), rtol=1e-10)

# One step of ten initial relaxation times, in three treatments.
hot_time = relaxation_time(Te0)
long_step = 10 * hot_time
Tq0 = equilibrium(Te0, Tl0)
plain_Te, plain_Tl = start_frozen(Te0, Tl0, long_step)
electron_change = quad(lambda T: GAMMA * T, Te0, plain_Te)[0]
spurious = electron_change + CL * (plain_Tl - Tl0)
assert abs(spurious - GAMMA * (plain_Te - Te0)**2 / 2) < 1e-10
electron_energy = GAMMA * Te0**2 / 2


def left_after_heat(tau):
    return electron_energy - C0 * electron_drop(Te0, Tl0, C0, tau)


assert left_after_heat(long_step) < 0
failure_step = brentq(left_after_heat, 0.01 * hot_time, long_step)
secant_Te, secant_Tl = exchange(Te0, Tl0, long_step)
assert abs(secant_Te - Tq0) < 0.01 and abs(secant_Tl - Tq0) < 0.01

# Bounds, conservation and uniqueness for random states, both heat directions.
rng = np.random.default_rng(4)
Te_r = 10**rng.uniform(1, 4, 4000)
Tl_r = 10**rng.uniform(1, 3.5, 4000)
tau_r = relaxation_time(Te_r) * 10**rng.uniform(-3, 3, 4000)
new_Te, new_Tl = exchange(Te_r, Tl_r, tau_r)
Tq_r = equilibrium(Te_r, Tl_r)
assert np.all(new_Te >= np.minimum(Te_r, Tq_r) - 1e-6)
assert np.all(new_Te <= np.maximum(Te_r, Tq_r) + 1e-6)
assert np.all(new_Tl >= np.minimum(Tl_r, Tq_r) - 1e-6)
assert np.all(new_Tl <= np.maximum(Tl_r, Tq_r) + 1e-6)
random_defect = np.max(np.abs(energy(new_Te, new_Tl) / energy(Te_r, Tl_r) - 1))
assert random_defect < 1e-12
for a, b, tau in zip(Te_r[:200], Tl_r[:200], tau_r[:200]):
    trial = np.linspace(0, 1.2 * max(a, b), 3001)
    F = trial - a + electron_drop(a, b, GAMMA * (a + trial) / 2, tau)
    assert np.count_nonzero(np.diff(np.sign(F))) == 1

# Nonlinear exchange against the quadrature solution of its rate equation.
E0, exchange_time = energy(Te0, Tl0), 4.0


def elapsed(T):
    def integrand(s):
        lattice = (E0 - GAMMA * s**2 / 2) / CL
        return GAMMA * s / (G * (s - lattice))
    return quad(integrand, T, Te0)[0]


exact_Te = brentq(lambda T: elapsed(T) - exchange_time, Tq0 + 20, Te0)


def exchange_error(method, steps):
    a, b = Te0, Tl0
    for _ in range(steps):
        a, b = method(a, b, exchange_time / steps)
    return abs(a - exact_Te)


secant_errors = [exchange_error(exchange, n) for n in (16, 32)]
plain_errors = [exchange_error(start_frozen, n) for n in (16, 32)]
secant_order = np.log2(secant_errors[0] / secant_errors[1])
plain_order = np.log2(plain_errors[0] / plain_errors[1])
assert 1.8 < secant_order < 2.2
assert 0.8 < plain_order < 1.2

# Explicit Euler grows when the step is three relaxation times.
cold_time = relaxation_time(T0)
a, b = T0 + 1, T0
for _ in range(5):
    flow = G * (a - b) * 3 * cold_time
    a, b = a - flow / (GAMMA * a), b + flow / CL
euler_gap = abs(a - b)
assert euler_gap > 10

# Exact diffusion: positivity, conservation, and failure of Crank-Nicolson.
cells = 25
dz = LENGTH / cells
diagonal, off = conduction_bands(np.full(cells, T0), dz)
M = np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)
spike = np.zeros(cells)
spike[3] = 1.0
for tau in (0.001, 5.0):
    propagator = expm(M * tau)
    assert propagator.min() > -1e-12
    assert np.allclose(propagator.sum(axis=0), 1, atol=1e-8)
    moved = conduct(spike, np.full(cells, T0), 0 * spike, tau, dz)
    assert np.allclose(moved, propagator @ spike, atol=1e-8)
identity = np.eye(cells)
crank = np.linalg.solve(identity - 2.5 * M, identity + 2.5 * M)
assert crank.min() < 0

# Full solver against adaptive integration of the temperature equations.
profile = deposition(cells)


def temperature_rates(t, y):
    Te, Tl = y[:cells], y[cells:]
    conductivity = K0 * (Te[1:] + Te[:-1]) / (Tl[1:] + Tl[:-1])
    flux = np.zeros(cells + 1)
    flux[1:-1] = -conductivity * np.diff(Te) / dz
    shape = np.exp(-(t - CENTRE)**2 / (2 * SIGMA**2))
    power = profile * shape / (SIGMA * np.sqrt(2 * np.pi))
    transfer = G * (Te - Tl)
    electron_rate = (power - np.diff(flux) / dz - transfer) / (GAMMA * Te)
    return np.concatenate([electron_rate, transfer / CL])


reference = solve_ivp(temperature_rates, (0, 2), np.full(2 * cells, T0),
                      method="LSODA", rtol=1e-11, atol=1e-8, max_step=0.05)
assert reference.success
solver_errors = []
for dt in (0.04, 0.02):
    Te, Tl, *_ = march(cells, dt, 2.0)
    difference = np.concatenate([Te, Tl]) - reference.y[:, -1]
    solver_errors.append(np.max(np.abs(difference)))
solver_order = np.log2(solver_errors[0] / solver_errors[1])
assert 1.7 < solver_order < 2.3, (solver_errors, solver_order)

# Example run, long-step runs and sizes of neglected effects.
fine_dt, t_end = 0.02, 20.0
fine_Te, fine_Tl, history, coldest, balance = march(cells, fine_dt, t_end)
assert abs(balance) < 1e-9 and coldest > T0 - 1e-6
peak_row = history[np.argmax(history[:, 1])]
peak = peak_row[1]
fine_grid_peak = march(50, fine_dt, 2.0)[2][:, 1].max()
long_runs = []
for dt in (5.0, 10.0, 20.0):
    Te, Tl, _, low, defect = march(cells, dt, t_end)
    assert abs(defect) < 1e-9 and low > T0 - 1e-6
    long_runs.append((dt, Te.mean() - fine_Te.mean(),
                      Tl.mean() - fine_Tl.mean(), defect))

EE = 1e-4           # rough electron-electron scattering ratio, 1/K
VF = 1400.0         # rough Fermi velocity, nm/ps
EF = 5.5            # rough Fermi energy, eV
K_LATTICE = 0.016   # rough lattice conductivity, eV/(ps nm K)
ATOMS = 59.0        # rough atom density, 1/nm^3
D_TOP, D_WIDTH = 2.0, 5.0   # rough d-band top below Fermi level, width, eV
T_MELT = 1340.0     # rough melting temperature, K
kB = const.k / const.e
ee_Te, ee_Tl, ee_history, _, _ = march(cells, fine_dt, t_end, EE)
ee_peak = ee_history[:, 1].max()
free_path = 3 * K0 / (GAMMA * T0 * VF)
collision_time = free_path / VF
ee_time = collision_time * T0 / (EE * peak**2)
s_density = 3 * GAMMA / (np.pi**2 * kB**2)
d_density = 10 * ATOMS / D_WIDTH
d_integral = quad(lambda x: x**2 / (4 * np.cosh(x / 2)**2),
                  D_TOP / (kB * peak), (D_TOP + D_WIDTH) / (kB * peak))[0]
d_ratio = d_density / s_density * d_integral / (np.pi**2 / 3)
lattice_length = np.sqrt(K_LATTICE * t_end / CL)
melt_energy = LENGTH * (energy(T_MELT, T_MELT) - energy(T0, T0))

print(f"gamma {GAMMA:.2e} eV/(nm^3 K^2); Cl {CL:.4f} eV/(nm^3 K)")
print(f"G {G:.2e} eV/(nm^3 K ps); k0 {K0:.2f} eV/(ps nm K)")
print(f"film {LENGTH:.0f} nm; deposition depth {DEPTH:.0f} nm; cells {cells}")
print(f"start {T0:.0f} K; pulse FWHM {FWHM:.2f} ps, centre {CENTRE:.2f} ps")
print(f"absorbed {FLUENCE:.0f} eV/nm^2 = {FLUENCE*const.e*1e17:.2f} mJ/cm^2")
print(f"relaxation time at 300 K: {cold_time:.3f} ps")
print(f"exchange test start: Te {Te0:.0f} K, Tl {Tl0:.0f} K")
print(f"its relaxation time {hot_time:.3f} ps; long step {long_step:.2f} ps")
print(f"true equilibrium temperature {Tq0:.3f} K")
print(f"start-frozen result: Te {plain_Te:.2f} K, Tl {plain_Tl:.2f} K")
print(f"initial electron energy {electron_energy:.4f} eV/nm^3")
print(f"start-frozen spurious energy {spurious:.4f} eV/nm^3")
print(f"energy-form remainder {left_after_heat(long_step):.4f} eV/nm^3")
print(f"energy form turns negative at {failure_step/hot_time:.3f} relax. times")
print(f"secant result: Te {secant_Te:.3f} K, Tl {secant_Tl:.3f} K")
print(f"largest random relative energy defect {random_defect:.1e}")
print(f"exchange reference at {exchange_time:.0f} ps: Te {exact_Te:.4f} K")
print(f"secant errors, 16/32 steps: {secant_errors[0]:.5f}, "
      f"{secant_errors[1]:.5f} K; order {secant_order:.3f}")
print(f"start-frozen errors, 16/32 steps: {plain_errors[0]:.3f}, "
      f"{plain_errors[1]:.3f} K; order {plain_order:.3f}")
print(f"Euler gap after 5 steps of 3 relax. times, from 1 K: {euler_gap:.1f} K")
print(f"Crank-Nicolson smallest matrix entry at 5 ps: {crank.min():.3f}")
print(f"solver errors at 2 ps, dt 0.04/0.02 ps: {solver_errors[0]:.2e}, "
      f"{solver_errors[1]:.2e} K; order {solver_order:.3f}")
print(f"fine run dt {fine_dt:.2f} ps; relative energy defect {balance:.1e}")
print(f"front electron peak {peak:.1f} K at {peak_row[0]:.2f} ps")
print(f"same peak with 50 cells: {fine_grid_peak:.1f} K")
print("t (ps): Te front, Te back, Tl front, Tl back (K)")
for time in (0.5, 1.0, 2.0, 5.0, 10.0, 20.0):
    row = history[round(time / fine_dt) - 1]
    print(f"{time:.1f}: " + ", ".join(f"{value:.2f}" for value in row[1:]))
print("long dt (ps): mean Te error, mean Tl error (K), energy defect")
for dt, e_Te, e_Tl, defect in long_runs:
    print(f"{dt:.0f}: {e_Te:.2f}, {e_Tl:.2f}, {defect:.1e}")
print(f"e-e scattering ratio (rough) {EE:.1e} 1/K")
print(f"e-e/lattice scattering at peak {EE*peak**2/peak_row[3]:.2f}")
print(f"front peak with e-e scattering frozen over each step {ee_peak:.1f} K")
print(f"front Tl at 20 ps with e-e scattering {ee_Tl[0]:.2f} K")
print(f"Fermi velocity (rough) {VF:.0f} nm/ps; free path {free_path:.1f} nm")
print(f"lattice collision time at 300 K {collision_time:.4f} ps")
print(f"e-e collision time at peak {ee_time:.4f} ps")
print(f"d band (rough): top {D_TOP:.1f} eV below EF, width {D_WIDTH:.1f} eV")
print(f"d/s electron capacity ratio at peak {d_ratio:.4f}")
print(f"kB*Te/EF at peak {kB*peak/EF:.4f}, with rough EF {EF:.1f} eV")
print(f"lattice diffusion length in 20 ps {lattice_length:.2f} nm")
print(f"energy to reach rough melting point {T_MELT:.0f} K: "
      f"{melt_energy:.0f} eV/nm^2")
print("no test failed")
```

Printed output:

```
gamma 4.40e-07 eV/(nm^3 K^2); Cl 0.0155 eV/(nm^3 K)
G 1.60e-04 eV/(nm^3 K ps); k0 2.00 eV/(ps nm K)
film 100 nm; deposition depth 50 nm; cells 25
start 300 K; pulse FWHM 0.20 ps, centre 0.50 ps
absorbed 150 eV/nm^2 = 2.40 mJ/cm^2
relaxation time at 300 K: 0.818 ps
exchange test start: Te 2500 K, Tl 300 K
its relaxation time 6.419 ps; long step 64.19 ps
true equilibrium temperature 386.588 K
start-frozen result: Te 445.88 K, Tl 445.78 K
initial electron energy 1.3750 eV/nm^3
start-frozen spurious energy 0.9283 eV/nm^3
energy-form remainder -0.8845 eV/nm^3
energy form turns negative at 0.938 relax. times
secant result: Te 386.589 K, Tl 386.588 K
largest random relative energy defect 4.4e-16
exchange reference at 4 ps: Te 1316.0357 K
secant errors, 16/32 steps: 0.17913, 0.04481 K; order 1.999
start-frozen errors, 16/32 steps: 20.914, 10.633 K; order 0.976
Euler gap after 5 steps of 3 relax. times, from 1 K: 30.3 K
Crank-Nicolson smallest matrix entry at 5 ps: -0.918
solver errors at 2 ps, dt 0.04/0.02 ps: 1.07e-02, 3.00e-03 K; order 1.835
fine run dt 0.02 ps; relative energy defect -2.6e-14
front electron peak 2691.3 K at 0.64 ps
same peak with 50 cells: 2691.5 K
t (ps): Te front, Te back, Tl front, Tl back (K)
0.5: 2166.95, 1517.50, 301.90, 301.07
1.0: 2457.44, 2454.47, 313.46, 311.50
2.0: 2143.53, 2143.50, 333.85, 331.90
5.0: 1286.81, 1286.77, 375.53, 373.64
10.0: 462.82, 462.71, 395.94, 394.15
20.0: 395.90, 395.78, 396.67, 395.04
long dt (ps): mean Te error, mean Tl error (K), energy defect
5: 0.06, -0.00, -3.6e-13
10: 1.61, -0.02, 2.4e-13
20: 220.00, -3.16, 1.1e-12
e-e scattering ratio (rough) 1.0e-04 1/K
e-e/lattice scattering at peak 2.37
front peak with e-e scattering frozen over each step 2964.2 K
front Tl at 20 ps with e-e scattering 397.74 K
Fermi velocity (rough) 1400 nm/ps; free path 32.5 nm
lattice collision time at 300 K 0.0232 ps
e-e collision time at peak 0.0096 ps
d band (rough): top 2.0 eV below EF, width 5.0 eV
d/s electron capacity ratio at peak 0.0335
kB*Te/EF at peak 0.0422, with rough EF 5.5 eV
lattice diffusion length in 20 ps 4.54 nm
energy to reach rough melting point 1340 K: 1650 eV/nm^2
no test failed
```
